# Six plane waves at the bcc point H: a numerical check

```python
"""Six-wave problem at the point H of a bcc crystal.

Result under test: the six plane waves of lowest energy at H, coupled by a
weak local cubic potential, have energies (measured from the free value E0)
    singlet  V200 + 4 V110,  doublet  V200 - 2 V110,  triplet  -V200.
V110, V200, V211: Fourier coefficients of the potential (cell averages),
with V000 = 0.  a: cubic edge.  E0 = hbar^2 (2 pi/a)^2 / (2 m).
Wave vectors are integer triples q in units of 2 pi/a; at H their sum is odd.
Second-order shifts from all outer waves are tested as well.
Levels are always listed in the order triplet, doublet, singlet.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh

six = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                [0, -1, 0], [0, 0, 1], [0, 0, -1]])


def six_wave_formula(v110, v200):
    return np.array([-v200, v200 - 2*v110, v200 + 4*v110])


def potential_matrix(waves, coefficients):
    """Matrix of V from wave-vector differences; keys are |G|^2."""
    norm = np.sum(waves**2, axis=1)
    diff2 = norm[:, None] + norm[None, :] - 2*waves @ waves.T
    matrix = np.zeros(diff2.shape)
    for g2, value in coefficients.items():
        matrix[diff2 == g2] = value
    return matrix


def waves_at_H(cutoff):
    top = int(np.sqrt(cutoff))
    triples = itertools.product(range(-top, top + 1), repeat=3)
    return np.array([q for q in triples if sum(q) % 2 == 1
                     and q[0]**2 + q[1]**2 + q[2]**2 <= cutoff])


def many_wave_levels(coefficients, e0, cutoff):
    """Lowest six levels minus e0, for the order triplet < doublet < singlet."""
    waves = waves_at_H(cutoff)
    ham = potential_matrix(waves, coefficients)
    ham += np.diag(e0*(np.sum(waves**2, axis=1) - 1.0))
    ev = eigh(ham, eigvals_only=True, subset_by_index=[0, 5])
    assert np.ptp(ev[:3]) < 1e-9 and np.ptp(ev[3:5]) < 1e-9
    return np.array([ev[:3].mean(), ev[3:5].mean(), ev[5]])


def second_order(u, w, e0):
    """Shifts by outer waves when only V110 = u and V200 = w are present."""
    common = w**2/8
    return -np.array([3*u**2 + w**2 + common,
                      u**2 + w**2 - u*w + common,
                      6*u**2 + (u + w)**2 + common])/e0


# Symbolic spectrum of the matrix built from differences of wave vectors
s110, s200, x = sp.symbols("s110 s200 x")
symbol_of = {0: 0, 2: s110, 4: s200}
sym = sp.Matrix(6, 6, lambda i, j: symbol_of[int(np.sum((six[i]-six[j])**2))])
poly = sym.charpoly(x).as_expr()
claimed = (x - s200 - 4*s110)*(x - s200 + 2*s110)**2*(x + s200)**3
assert sp.expand(poly - claimed) == 0

# Real-space quadrature for Gaussian wells on the bcc sites (lengths in a)
n_grid, width, depth = 16, 0.15, 1.0
line = np.arange(n_grid)/n_grid


def comb(t):
    return sum(np.exp(-(t - n)**2/(2*width**2)) for n in range(-3, 5))


corner, centre = comb(line), comb(line - 0.5)
wells = -depth*(np.einsum("i,j,k->ijk", corner, corner, corner)
                + np.einsum("i,j,k->ijk", centre, centre, centre)).ravel()
points = np.array(np.meshgrid(line, line, line, indexing="ij")).reshape(3, -1)
plane = np.exp(2j*np.pi*six @ points)
quad = (plane.conj()*wells) @ plane.T/n_grid**3
quad_levels = np.linalg.eigvalsh(quad) - wells.mean()


def gaussian_coefficient(g2):
    return (-2*depth*(2*np.pi)**1.5*width**3
            * np.exp(-2*np.pi**2*g2*width**2))


expected = np.sort(np.repeat(six_wave_formula(
    gaussian_coefficient(2), gaussian_coefficient(4)), [3, 2, 1]))
quad_error = np.max(np.abs(quad_levels - expected))
assert quad_error < 1e-10

# Worked example: round model parameters
a_ang, v110, v200 = 4.0, 0.20, 0.30
e0 = (const.hbar*2*np.pi/(a_ang*1e-10))**2/(2*const.m_e)/const.e
model = {2: v110, 4: v200}
first = six_wave_formula(v110, v200)
six_ev, six_vec = np.linalg.eigh(potential_matrix(six, model))
assert np.allclose(six_ev, np.repeat(first, [3, 2, 1]), atol=1e-12)

# Orbital character near the atom: density summed over each multiplet
groups = [slice(0, 3), slice(3, 5), slice(5, 6)]


def densities(position):
    psi = np.exp(2j*np.pi*six @ position) @ six_vec
    return np.array([np.sum(np.abs(psi[g])**2) for g in groups])


at_atom = densities(np.zeros(3))
assert np.allclose(at_atom, [0, 0, 6], atol=1e-12)
step = 0.005*np.array([0.3, 0.5, 0.8])
growth = densities(2*step)/densities(step)
assert abs(growth[0] - 4) < 0.02 and abs(growth[1] - 16) < 0.1

# Second-order shifts against many-wave diagonalization at weak coupling;
# the relative remainder is of first order in the scale factor
scale = 0.01
weak = {g2: scale*v for g2, v in model.items()}
weak_shift = (many_wave_levels(weak, e0, 27) - scale*first)/scale**2
shift2 = second_order(v110, v200, e0)
assert np.allclose(weak_shift, shift2, rtol=0.01, atol=0)

# The 111 shell alone leaves the doublet untouched
shell111 = np.array(list(itertools.product([-1, 1], repeat=3)))
both = np.vstack([six, shell111])
coupling = potential_matrix(both, model)[:6, 6:]
strength = np.array([np.sum((coupling.T @ six_vec[:, g])**2)
                     / (g.stop - g.start) for g in groups])
assert np.allclose(strength, [4*v110**2, 0, 12*v110**2], atol=1e-12)

# Accidental doublet-triplet degeneracy at V200 = V110 and its lifting
equal_weak = many_wave_levels({2: scale*v110, 4: scale*v110}, e0, 27)
lift_formula = 3*v110**2/e0
assert abs((equal_weak[1]-equal_weak[0])/scale**2/lift_formula - 1) < 0.01
equal_full = many_wave_levels({2: v110, 4: v110}, e0, 51)
lift_full = equal_full[1] - equal_full[0]

# Converged many-wave levels and recovery of coefficients from splittings
small_basis = many_wave_levels(model, e0, 27)
full = many_wave_levels(model, e0, 51)
basis_shift = np.max(np.abs(full - small_basis))
assert basis_shift < 1e-3
v110_read = (full[2] - full[1])/6
v200_read = v110_read + (full[1] - full[0])/2

# Effect of a further Fourier coefficient
v211 = 0.10
shift211 = many_wave_levels({**model, 6: v211}, e0, 51) - full

# Model spin-orbit term i lambda sigma.(p x p') in the six-wave space
lam = 1e-3
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
cross = np.cross(six[:, None, :], six[None, :, :])
spin_orbit = sum(np.kron(1j*lam*cross[:, :, k], pauli[k]) for k in range(3))
so_ev = np.linalg.eigvalsh(
    np.kron(potential_matrix(six, model), np.eye(2)) + spin_orbit)
so_expected = np.sort(np.concatenate([
    np.full(4, first[0] - 2*lam), np.full(2, first[0] + 4*lam),
    np.full(4, first[1]), np.full(2, first[2])]))
assert np.allclose(so_ev, so_expected, atol=1e-12)

# Free-electron filling: two atoms per cube
k_fermi = (3*np.pi**2*2/a_ang**3)**(1/3)
e_fermi = e0*(k_fermi*a_ang/(2*np.pi))**2
valence_H = (2*np.pi/a_ang)**3/(3*np.pi**2)*a_ang**3/2
thermal = const.k*300/const.e
hartree = const.physical_constants["Hartree energy in eV"][0]

names = ["triplet", "doublet", "singlet"]
print(f"cubic edge a = {a_ang:.2f} angstrom")
print(f"V110 = {v110:.2f} eV, V200 = {v200:.2f} eV")
print(f"free energy E0 at H = {e0:.4f} eV")
print("Six-wave levels, measured from E0:")
for name, value in zip(names, first):
    print(f"  {name}: {value:.4f} eV = {1000*value/hartree:.3f} mHa")
print(f"singlet-doublet splitting = {first[2]-first[1]:.4f} eV")
print(f"doublet-triplet splitting = {first[1]-first[0]:.4f} eV")
print("Many-wave levels, same potential, measured from E0:")
for name, value in zip(names, full):
    print(f"  {name}: {value:.4f} eV")
print("Shift from six-wave level: second order / many-wave:")
for name, s2, sf in zip(names, shift2, full - first):
    print(f"  {name}: {s2:.4f} / {sf:.4f} eV")
print(f"waves in small basis = {len(waves_at_H(27))}")
print(f"waves in large basis = {len(waves_at_H(51))}")
print(f"largest level change between bases = {basis_shift:.1e} eV")
print(f"V110 read from many-wave splittings = {v110_read:.4f} eV")
print(f"V200 read from many-wave splittings = {v200_read:.4f} eV")
print(f"lifting at V200 = V110 = {v110:.2f} eV:")
print(f"  second order = {lift_formula:.4f} eV")
print(f"  many-wave = {lift_full:.4f} eV")
print(f"level changes on adding V211 = {v211:.2f} eV:")
for name, value in zip(names, shift211):
    print(f"  {name}: {value:.4f} eV")
print(f"trial spin-orbit lambda = {1000*lam:.1f} meV")
print(f"  triplet splitting = {1000*(so_ev[4]-so_ev[3]):.1f} meV")
print("Multiplet density at atom / mean density of one state:")
for name, value in zip(names, at_atom):
    print(f"  {name}: {abs(value):.2f}")
print(f"density growth on doubling r, triplet = {growth[0]:.2f}")
print(f"density growth on doubling r, doublet = {growth[1]:.2f}")
print(f"Gaussian-well test, largest error = {quad_error:.0e} of depth")
print(f"Fermi energy, one electron per atom = {e_fermi:.3f} eV")
print(f"E0 minus this Fermi energy = {e0-e_fermi:.3f} eV")
print(f"valence at which Fermi sphere reaches H = {valence_H:.3f}")
print(f"thermal energy at 300 K = {thermal:.4f} eV")
print("tests ok")
```

It prints:

```
cubic edge a = 4.00 angstrom
V110 = 0.20 eV, V200 = 0.30 eV
free energy E0 at H = 9.4008 eV
Six-wave levels, measured from E0:
  triplet: -0.3000 eV = -11.025 mHa
  doublet: -0.1000 eV = -3.675 mHa
  singlet: 1.1000 eV = 40.424 mHa
singlet-doublet splitting = 1.2000 eV
doublet-triplet splitting = 0.2000 eV
Many-wave levels, same potential, measured from E0:
  triplet: -0.3226 eV
  doublet: -0.1086 eV
  singlet: 1.0477 eV
Shift from six-wave level: second order / many-wave:
  triplet: -0.0235 / -0.0226 eV
  doublet: -0.0086 / -0.0086 eV
  singlet: -0.0533 / -0.0523 eV
waves in small basis = 298
waves in large basis = 784
largest level change between bases = 1.3e-11 eV
V110 read from many-wave splittings = 0.1927 eV
V200 read from many-wave splittings = 0.2997 eV
lifting at V200 = V110 = 0.20 eV:
  second order = 0.0128 eV
  many-wave = 0.0121 eV
level changes on adding V211 = 0.10 eV:
  triplet: 0.0047 eV
  doublet: 0.0054 eV
  singlet: -0.0557 eV
trial spin-orbit lambda = 1.0 meV
  triplet splitting = 6.0 meV
Multiplet density at atom / mean density of one state:
  triplet: 0.00
  doublet: 0.00
  singlet: 6.00
density growth on doubling r, triplet = 4.00
density growth on doubling r, doublet = 15.99
Gaussian-well test, largest error = 2e-16 of depth
Fermi energy, one electron per atom = 3.618 eV
E0 minus this Fermi energy = 5.783 eV
valence at which Fermi sphere reaches H = 4.189
thermal energy at 300 K = 0.0259 eV
tests ok
```
